# Ioffe-Regel density for completely screened impurities in a two-dimensional channel: a numerical check

```python
"""
Ioffe-Regel density of a 2D electron gas with completely screened impurities.

Result under test: k_F * l = 1 is reached at n_c = pi * n_i / g  (Born approximation).
  n    carrier density            n_i  density of singly charged in-plane impurities
  g    spin times valley degeneracy     l  transport mean free path
  m    effective mass             eps_r  relative permittivity around the channel
  a_B  effective Bohr radius      q_TF = g / a_B  screening wavevector
  s    2 k_F / q_TF, which is small when screening is complete
Also tested: finite-screening correction and the phase-shift result
  n_c' = (g n_i / pi) sin(pi/g)^2 for s-wave scattering by a short-range
  attractive well that draws in exactly one carrier.
"""
import numpy as np
from scipy.constants import e, hbar, h, m_e, epsilon_0, k as k_B, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv, yv, jvp, yvp


def fermi_wavevector(n, g):
    return np.sqrt(4 * pi * n / g)


def bohr_radius(m, eps_r):
    return 4 * pi * eps_r * epsilon_0 * hbar**2 / (m * e**2)


def screened_potential(q, g, m, eps_r):
    """Fourier transform of the statically screened Coulomb energy for q up to 2 k_F, J m^2."""
    total_dos = g * m / (2 * pi * hbar**2)
    q_tf = e**2 * total_dos / (2 * eps_r * epsilon_0)
    return e**2 / (2 * eps_r * epsilon_0 * (q + q_tf))


N_ANGLE = 4000
THETA = (np.arange(N_ANGLE) + 0.5) * pi / N_ANGLE


def transport_rate(n, n_i, g, m, eps_r):
    """Golden-rule transport rate by quadrature over the scattering angle."""
    q = 2 * fermi_wavevector(n, g) * np.sin(THETA / 2)
    v = screened_potential(q, g, m, eps_r)
    dos_one_flavour = m / (2 * pi * hbar**2)
    return 2 * pi / hbar * n_i * dos_one_flavour * np.mean(v**2 * (1 - np.cos(THETA)))


def kf_times_l(n, n_i, g, m, eps_r):
    k_f = fermi_wavevector(n, g)
    return hbar * k_f**2 / (m * transport_rate(n, n_i, g, m, eps_r))


def ioffe_regel_ratio(n_i, g, m, eps_r):
    """Numerical root n/n_i of k_F l = 1."""
    return brentq(lambda x: kf_times_l(x * n_i, n_i, g, m, eps_r) - 1, 1e-3, 20)


# ---- static response of a filled Fermi disc, relative to the density of states
def response_ratio(q):
    """q in units of k_F; strips of the disc are summed with a principal value."""
    if q < 2:
        integral = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)), -1, 1,
                        weight='cauchy', wvar=-q / 2, limit=300)[0]
    else:
        integral = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)) / (x + q / 2), -1, 1)[0]
    return 2 * integral / (pi * q)


responses = {q: response_ratio(q) for q in (0.5, 1.0, 1.8, 3.0)}
for q in (0.5, 1.0, 1.8):
    assert abs(responses[q] - 1) < 1e-5
assert responses[3.0] < 0.5

# ---- model parameters of the worked example
n_i, g, m, eps_r = 1e16, 4, 0.4 * m_e, 8.0
a_B = bohr_radius(m, eps_r)
n_c = pi * n_i / g
k_f = fermi_wavevector(n_c, g)
E_f = (hbar * k_f)**2 / (2 * m)
rate_complete = 4 * pi**2 * hbar * n_i / (g**2 * m)
tau = 1 / rate_complete
NEARLY_PERFECT = 1e-5   # tiny permittivity: q_TF far above 2 k_F

# ---- golden rule as a sum over the momentum plane with a narrow energy window
def plane_sum_rate(eps_value):
    width = 0.01 * E_f
    kp = np.linspace(0.96, 1.04, 1601)[:, None] * k_f
    th = ((np.arange(600) + 0.5) * pi / 600)[None, :]
    q = np.sqrt(k_f**2 + kp**2 - 2 * k_f * kp * np.cos(th))
    energy = (hbar * kp)**2 / (2 * m)
    window = np.exp(-0.5 * ((energy - E_f) / width)**2) / (width * np.sqrt(2 * pi))
    integrand = kp * screened_potential(q, g, m, eps_value)**2 * (1 - np.cos(th)) * window
    dk = kp[1, 0] - kp[0, 0]
    area_sum = 2 * integrand.sum() * dk * pi / 600     # both signs of the angle
    return 2 * pi / hbar * n_i * area_sum / (2 * pi)**2


assert abs(plane_sum_rate(NEARLY_PERFECT) / rate_complete - 1) < 1e-3
assert abs(plane_sum_rate(eps_r) / transport_rate(n_c, n_i, g, m, eps_r) - 1) < 2e-3

# ---- root of k_F l = 1 against pi/g, for several degeneracies and masses
for g_test in (2, 4, 12):
    for mass_test in (0.1 * m_e, 1.0 * m_e):
        root = ioffe_regel_ratio(n_i, g_test, mass_test, NEARLY_PERFECT)
        assert abs(root * g_test / pi - 1) < 1e-4

# ---- broadening, conductivity and mobility at the criterion
tau_numeric = 1 / plane_sum_rate(NEARLY_PERFECT)
sigma = g * e**2 / (2 * h)
mobility = e * g**2 / (4 * pi**2 * hbar * n_i)
assert abs(hbar / (2 * tau_numeric) / E_f - 1) < 2e-3
assert abs(n_c * e**2 * tau_numeric / m / sigma - 1) < 2e-3
assert abs(e * tau_numeric / m / mobility - 1) < 2e-3

# ---- finite screening: first-order law in a weakly corrected case, then the example
def screening_ratio(eps_value):
    return 4 * pi * bohr_radius(m, eps_value) * np.sqrt(n_i) / g**2


s_small = screening_ratio(0.05)
shift = ioffe_regel_ratio(n_i, g, m, 0.05) * g / pi - 1
assert abs(shift / (-16 * s_small / (3 * pi)) - 1) < 0.01
s_c = screening_ratio(eps_r)
q_tf = e**2 * g * m / (2 * pi * hbar**2) / (2 * eps_r * epsilon_0)
assert abs(2 * k_f / q_tf / s_c - 1) < 1e-10
r_s = 1 / (a_B * np.sqrt(pi * n_c))
assert abs(4 / (g**1.5 * r_s) / s_c - 1) < 1e-10
rate_factor = transport_rate(n_c, n_i, g, m, eps_r) / rate_complete
n_finite = ioffe_regel_ratio(n_i, g, m, eps_r) * n_i
n_first_order = n_c * (1 - 16 * s_c / (3 * pi))
s_finite = 2 * fermi_wavevector(n_finite, g) / q_tf

# ---- neutral short-range disc well solved by partial waves
KR = 0.05   # Fermi wavevector times disc radius


def phase_shift(order, pr):
    """pr is the wavevector inside the well times the disc radius."""
    inside, slope = jv(order, pr), pr * jvp(order, pr)
    num = KR * jvp(order, KR) * inside - jv(order, KR) * slope
    den = KR * yvp(order, KR) * inside - yv(order, KR) * slope
    delta = np.arctan(num / den)
    return delta % pi if order == 0 else delta


def disc_density_ratio(g_value):
    """n/n_i at k_F l = 1 when the well draws in exactly one carrier."""
    def excess(pr):
        total = phase_shift(0, pr) + 2 * sum(phase_shift(j, pr) for j in (1, 2))
        return total - pi / g_value
    pr = brentq(excess, 1.02 * KR, 2.0)
    amplitude = np.zeros_like(THETA, dtype=complex)
    for order in range(-2, 3):
        d = phase_shift(abs(order), pr)
        amplitude += np.exp(1j * d) * np.sin(d) * np.exp(1j * order * THETA)
    # k_F times the transport cross section (a length in two dimensions)
    k_sigma = 2 / pi * 2 * pi * np.mean(np.abs(amplitude)**2 * (1 - np.cos(THETA)))
    return g_value * k_sigma / (4 * pi)


comparison = []
for g_value in (2, 4, 12):
    born = pi / g_value
    s_wave = g_value * np.sin(pi / g_value)**2 / pi
    disc = disc_density_ratio(g_value)
    assert abs(disc / s_wave - 1) < 0.02
    comparison.append((g_value, born, s_wave, disc))

# ---- printed numbers
print("INPUT (round model parameters)")
print(f"impurity density n_i            = {n_i:.3e} m^-2")
print(f"degeneracy g                    = {g}")
print(f"effective mass                  = {m / m_e:.2f} electron masses")
print(f"relative permittivity           = {eps_r:.1f}")
print("STATIC RESPONSE / DENSITY OF STATES")
for q, value in responses.items():
    print(f"q = {q:.1f} k_F                     : {value:.5f}")
print("COMPLETE SCREENING, BORN")
print(f"n_c                             = {n_c:.4e} m^-2")
print(f"n_c                             = {n_c * 1e-4:.4e} cm^-2")
print(f"n_c / n_i                       = {n_c / n_i:.4f}")
print(f"k_F at n_c                      = {k_f:.4e} m^-1")
print(f"Fermi energy at n_c             = {E_f / e * 1e3:.3f} meV")
print(f"Fermi temperature at n_c        = {E_f / k_B:.2f} K")
print(f"transport time tau              = {tau * 1e15:.2f} fs")
print(f"mean free path at n_c           = {hbar * k_f * tau / m * 1e9:.3f} nm")
print(f"mobility                        = {mobility:.5f} m^2/(V s)")
print(f"conductivity at n_c             = {sigma * 1e6:.3f} microsiemens")
print(f"plane-sum rate / formula        = {plane_sum_rate(NEARLY_PERFECT) / rate_complete:.5f}")
print("FINITE SCREENING")
print(f"effective Bohr radius           = {a_B * 1e9:.4f} nm")
print(f"q_TF                            = {q_tf:.4e} m^-1")
print(f"s = 2 k_F / q_TF at n_c         = {s_c:.4f}")
print(f"r_s at n_c                      = {r_s:.3f}")
print(f"rate factor F(s) at n_c         = {rate_factor:.4f}")
print(f"self-consistent density         = {n_finite:.4e} m^-2")
print(f"self-consistent density / n_c   = {n_finite / n_c:.4f}")
print(f"first-order density             = {n_first_order:.4e} m^-2")
print(f"s at self-consistent density    = {s_finite:.4f}")
print("DENSITY / n_i AT k_F l = 1: BORN, S-WAVE, DISC WELL")
print(f"k_F times disc radius           = {KR:.2f}")
for g_value, born, s_wave, disc in comparison:
    print(f"g = {g_value:2d}: {born:.4f}, {s_wave:.4f}, {disc:.4f}; Born/s-wave = {born / s_wave:.3f}")
print("success")
```

Running it gives:

```
INPUT (round model parameters)
impurity density n_i            = 1.000e+16 m^-2
degeneracy g                    = 4
effective mass                  = 0.40 electron masses
relative permittivity           = 8.0
STATIC RESPONSE / DENSITY OF STATES
q = 0.5 k_F                     : 1.00000
q = 1.0 k_F                     : 1.00000
q = 1.8 k_F                     : 1.00000
q = 3.0 k_F                     : 0.25464
COMPLETE SCREENING, BORN
n_c                             = 7.8540e+15 m^-2
n_c                             = 7.8540e+11 cm^-2
n_c / n_i                       = 0.7854
k_F at n_c                      = 1.5708e+08 m^-1
Fermi energy at n_c             = 2.350 meV
Fermi temperature at n_c        = 27.27 K
transport time tau              = 140.03 fs
mean free path at n_c           = 6.366 nm
mobility                        = 0.06157 m^2/(V s)
conductivity at n_c             = 77.481 microsiemens
plane-sum rate / formula        = 1.00000
FINITE SCREENING
effective Bohr radius           = 1.0584 nm
q_TF                            = 3.7795e+09 m^-1
s = 2 k_F / q_TF at n_c         = 0.0831
r_s at n_c                      = 6.015
rate factor F(s) at n_c         = 0.8730
self-consistent density         = 6.9124e+15 m^-2
self-consistent density / n_c   = 0.8801
first-order density             = 6.7457e+15 m^-2
s at self-consistent density    = 0.0780
DENSITY / n_i AT k_F l = 1: BORN, S-WAVE, DISC WELL
k_F times disc radius           = 0.05
g =  2: 1.5708, 0.6366, 0.6366; Born/s-wave = 2.467
g =  4: 0.7854, 0.6366, 0.6362; Born/s-wave = 1.234
g = 12: 0.2618, 0.2559, 0.2556; Born/s-wave = 1.023
success
```
